# Chlorine Capture and the Two-Thirds Gallium Yield Limit in Oxide Growth

## 1. The error in a gallium budget

Suppose gallium monochloride, GaCl, is fed into a reactor with plenty of oxygen, and the oxide output is calculated as if every gallium atom could enter solid Ga₂O₃. If the chlorine set free by the reaction is captured as gallium trichloride, GaCl₃, that calculation predicts half as much oxide again as can form. More oxygen does not repair the error. The missing gallium is in the exhaust, where it carries the chlorine away.

The two-thirds limit follows from counting atoms, and it depends on where the chlorine goes. If chlorine can leave as Cl₂, Cl or HCl, more gallium may deposit. The limit must therefore be stated together with its condition.

## 2. What is counted

Take a steady flow, so that atoms entering per unit time equal atoms leaving or depositing per unit time. All amounts below are moles per mole of gallium supplied:

- \(f\) is the gallium deposited as Ga₂O₃.
- \(u\) is the GaCl that leaves unreacted.
- \(t\) is the GaCl₃ that leaves.
- \(r\) is the O₂ supplied.

“Deposited” includes oxide on the wafer, on the walls and in powder. The feed is at first pure GaCl, the solid contains no chlorine, and the exhaust contains no chlorine-bearing species other than GaCl and GaCl₃. In particular, GaCl₃ is not oxidized further to release Cl₂.

**Statement.** Under these conditions \(f\le 2/3\). Equality requires complete consumption of GaCl and at least half a mole of O₂ per mole of GaCl.

## 3. The limit from two balances

Each supplied gallium atom ends in the oxide, in GaCl or in GaCl₃:

\[
1=f+u+t .
\]

Each mole of GaCl also brings one mole of chlorine atoms. An outgoing GaCl carries one of them and an outgoing GaCl₃ carries three:

\[
1=u+3t .
\]

The chlorine balance gives

\[
t=\frac{1-u}{3}.
\]

Insert this into the gallium balance:

\[
f=1-u-t=(1-u)-\frac{1-u}{3}=\frac{2}{3}(1-u).
\]

Since \(u\) cannot be negative,

\[
f\le\frac23 .
\]

At \(u=0\), one third of the gallium leaves as GaCl₃ and two thirds deposit. If some GaCl passes through unreacted, the yield is lower. For example, \(u=0.2\) gives \(f=2(0.8)/3=0.53\).

## 4. The reaction and its electrons

To write the case \(u=0\) as a reaction, start with three GaCl. Their three chlorine atoms fill one GaCl₃, which takes one gallium atom. The other two gallium atoms form one Ga₂O₃, which needs three oxygen atoms:

\[
3\,\mathrm{GaCl}+\tfrac32\,\mathrm{O_2}
\longrightarrow \mathrm{Ga_2O_3}+\mathrm{GaCl_3}.
\]

The electron count agrees. Gallium has oxidation number \(+1\) in GaCl and \(+3\) in both products, so three gallium atoms give up \(3\times2=6\) electrons. Each O₂ molecule accepts four in forming two oxide ions, so \(3/2\) O₂ accept \(4\times3/2=6\).

All three gallium atoms are oxidized, but only two deposit. Complete oxidation of the gallium is therefore different from complete deposition.

## 5. How much oxygen is needed

One mole of gallium in Ga₂O₃ holds \(3/2\) moles of oxygen atoms, which come from \(3/4\) mole of O₂. The oxide cannot use more oxygen than is supplied:

\[
\frac34 f\le r
\qquad\Longrightarrow\qquad
f\le\frac43 r .
\]

Both bounds apply, so

\[
f_{\max}=\min\left(\frac23,\frac43r\right).
\]

To see that the atom balances permit this value when oxygen is scarce, set \(f=4r/3\) with \(r\le1/2\). The result of Section 3 then gives

\[
u=1-\frac32f=1-2r,\qquad
t=\frac{1-u}{3}=\frac{2r}{3}.
\]

Neither amount is negative, so this exhaust is possible. The two bounds meet where \(4r/3=2/3\), that is, at \(r=1/2\). Above this ratio, with chlorine still captured, additional O₂ passes through unused.

## 6. Why chlorine sets the factor

The same fraction appears with no oxygen at all. If GaCl turns into metal and trichloride,

\[
3\,\mathrm{GaCl}\longrightarrow2\,\mathrm{Ga}+\mathrm{GaCl_3},
\]

two of every three gallium atoms again leave the gas. What the two reactions share is the need to dispose of the chlorine.

The argument also covers other gallium chlorides in the exhaust. The gallium remaining in the gas is \(1-f\). If every gas species holds at most three chlorine atoms per gallium atom, that gas can carry at most \(3(1-f)\) of chlorine. It must carry all the chlorine supplied:

\[
1\le3(1-f)
\quad\Longrightarrow\quad
f\le\frac23 .
\]

GaCl₂ has two chlorine atoms per gallium atom, and the dimer Ga₂Cl₆ has three. Allowing either one leaves the maximum unchanged.

## 7. Other feeds and other exits for chlorine

Now let the feed contain \(s\) moles of chlorine atoms per mole of gallium, and let \(c\) moles of chlorine atoms leave without gallium. One Cl₂ molecule contributes two to \(c\), while one Cl atom or one HCl molecule contributes one. With GaCl and GaCl₃ as the gallium-bearing gases, the balances are

\[
1=f+u+t,\qquad s=u+3t+c .
\]

The second gives \(t=(s-c-u)/3\). Hence

\[
f=1-u-\frac{s-c-u}{3}
=1-\frac{s-c+2u}{3}.
\]

All amounts must be non-negative, and oxygen must satisfy \(r\ge3f/4\). For a pure GaCl feed, \(s=1\), this becomes

\[
f=\frac{2+c-2u}{3}.
\]

Each chlorine atom that leaves alone frees one third of a gallium atom from carrying it. Each GaCl that leaves unreacted costs two thirds of a gallium atom of deposit.

In the limiting case \(u=0\), \(c=1\), the yield is \(f=1\). With Cl₂ as the exit, the reaction is

\[
2\,\mathrm{GaCl}+\tfrac32\,\mathrm{O_2}
\longrightarrow\mathrm{Ga_2O_3}+\mathrm{Cl_2}.
\]

Hydrogen offers another exit. If GaCl is made by passing HCl over gallium,

\[
\mathrm{Ga}+\mathrm{HCl}\longrightarrow
\mathrm{GaCl}+\tfrac12\mathrm{H_2},
\]

the source gas contains one hydrogen atom per chlorine atom. The balances then permit

\[
2\,\mathrm{GaCl}+\mathrm{H_2}+\tfrac32\,\mathrm{O_2}
\longrightarrow\mathrm{Ga_2O_3}+2\,\mathrm{HCl},
\]

again with all gallium deposited. This is what atom counting allows, not a prediction that an HCl-fed reactor reaches full yield. The example below assumes a source fed with Cl₂ and an inert carrier gas.

## 8. Worked example: flow and film thickness

The parameters are round values in the regime of halide vapour-phase epitaxy of gallium oxide. The GaCl flow is 10 sccm, where sccm means cm³/min referred to 273.15 K and 1 atm. One mole then occupies 22414 cm³, so the gallium supply is

\[
\frac{10\times60}{22414}\ \mathrm{mol/h}
=26.77\ \mathrm{mmol/h}.
\]

At the two-thirds limit the deposited gallium is

\[
\frac23\times26.77=17.85\ \mathrm{mmol/h}.
\]

The other 8.92 mmol/h, or 0.62 g/h of gallium, leaves in GaCl₃.

Each mole of oxide holds two moles of gallium. With a molar mass of 187.443 g/mol, the oxide mass is

\[
\frac{0.01785}{2}\times187.443
=1.67\ \mathrm{g/h}.
\]

To turn this into a thickness, take a rough oxide density of 5.9 g/cm³ and a 50 mm wafer of area 19.63 cm². If all the oxide landed evenly on the wafer, the growth rate would be

\[
\frac{1.67}{5.9\times19.63}\ \mathrm{cm/h}
\approx0.0144\ \mathrm{cm/h},
\]

or about 140 µm/h. If the wafer catches 10% of the oxide, an assumed share, the rate is about 14 µm/h. The chemical yield is two thirds in both cases; what differs is where the oxide lands.

## 9. Does the chlorine stay captured?

The trichloride can itself react with oxygen:

\[
2\,\mathrm{GaCl_3}+\tfrac32\,\mathrm{O_2}
\rightleftharpoons\mathrm{Ga_2O_3}+3\,\mathrm{Cl_2}.
\]

This reaction breaks the condition behind the two-thirds limit. To estimate its effect at equilibrium, treat the gases as ideal and the solid as pure. With pressures in bar and a standard pressure of 1 bar,

\[
\frac{p_{\mathrm{Cl_2}}^3}
{p_{\mathrm{GaCl_3}}^2\,p_{\mathrm{O_2}}^{3/2}}
=e^{-\Delta G/RT}.
\]

Here \(\Delta G\) is the standard reaction free energy, \(R\) the gas constant and \(T\) the temperature. At fixed \(T\) and fixed GaCl₃ pressure, \(p_{\mathrm{Cl_2}}\) grows as \(p_{\mathrm{O_2}}^{1/2}\), so excess oxygen promotes chlorine release.

Take \(T=1300\) K, a total pressure of 1 bar, an inlet GaCl pressure \(p_0=0.001\) bar and \(r=10\). The rough reaction enthalpy is \(-210\) kJ/mol and the rough entropy is \(-0.20\) kJ/(mol K), both for the reaction as written. Thus

\[
\Delta G=-210-1300(-0.20)=50\ \mathrm{kJ/mol}.
\]

Two more equilibria complete the model. The reaction of Section 4 has a rough free energy of \(-494\) kJ/mol, and \(\mathrm{Cl_2}\rightleftharpoons2\,\mathrm{Cl}\) has one of 94 kJ/mol. The five unknown pressures, of GaCl, GaCl₃, Cl₂, Cl and O₂, are fixed by these three equilibrium laws and two balances:

\[
p_0=p_{\mathrm{GaCl}}+3p_{\mathrm{GaCl_3}}
+2p_{\mathrm{Cl_2}}+p_{\mathrm{Cl}},
\]

\[
p_{\mathrm{O_2}}=p_0\left(r-\frac34f\right),
\qquad
f=1-\frac{p_{\mathrm{GaCl}}+p_{\mathrm{GaCl_3}}}{p_0}.
\]

These balances neglect the small change in total gas volume, because GaCl and O₂ together make up only about 1% of the inlet gas.

In the solution, 72.3% of the chlorine is in GaCl₃, 16.1% in Cl₂, 11.6% in free Cl atoms and about 0.016% in GaCl. The chlorine leaving without gallium is therefore \(c=0.161+0.116=0.277\). With \(u\) negligible,

\[
f\approx\frac{2+0.277}{3}=0.759 .
\]

**The estimated equilibrium yield is about 76%, above two thirds.** The conditional limit is not contradicted, because its condition has failed.

The solution can be checked by hand. The chlorine shares give \(p_{\mathrm{GaCl_3}}=0.723p_0/3=2.41\times10^{-4}\) bar and \(p_{\mathrm{Cl_2}}=0.161p_0/2=8.05\times10^{-5}\) bar. The oxygen balance gives \(p_{\mathrm{O_2}}=9.43\times10^{-3}\) bar. Then

\[
\frac{(8.05\times10^{-5})^3}
{(2.41\times10^{-4})^2(9.43\times10^{-3})^{3/2}}
\approx0.0098 ,
\]

which agrees with \(e^{-50000/(8.314\times1300)}\approx0.0098\). A separate minimization of the free energy, with the tiny GaCl remainder omitted, also gives a yield of 75.9%.

## 10. Reading the estimate

The rough free energy of chlorine release matters. Lowering it by 30 kJ/mol raises the yield to about 83%, and raising it by 30 kJ/mol lowers the yield to about 72%. These are trial shifts, not strict error bounds. Shifts of this size are realistic. The enthalpy and entropy used are close to 298 K values, applied without heat-capacity terms, and tabulated formation enthalpies of gaseous GaCl₃ differ by about 15 kJ/mol. Together these place the release free energy between about 30 and 60 kJ/mol, and the yield between about 80% and 74%. The third digit in the yields and chlorine shares belongs to the model, not to the real gas. When the release free energy is raised by 500 kJ/mol, which practically forbids Cl₂ formation, the calculated yield returns to 66.66%.

The oxygen supply matters too. With temperature and inlet GaCl pressure held fixed, the equilibrium yield is 66.4% at \(r=0.5\), 70% at \(r=1\) and 75.9% at \(r=10\). The first of these values depends on the rough \(-494\) kJ/mol: shifting it by \(\pm30\) kJ/mol moves the yield between 66.1% and 66.6%. At \(r=0.5\) the oxygen balance alone forbids more than two thirds. The yield lies slightly below that bound because a little oxygen remains unused: the oxide takes \(0.75\times0.664=0.498\) mole of O₂ per mole of GaCl, out of 0.5 supplied.

Two impurities have smaller effects in this example:

- **Water.** At 10 ppm of the total gas, its pressure is \(10^{-5}\) bar, or 0.01 mole per mole of GaCl. Its hydrogen can carry away at most \(c=0.02\) as HCl. If no other chlorine escapes, the maximum yield becomes \(2.02/3=67.33\%\).
- **Trichloride in the feed.** If 5% of the supplied gallium arrives as GaCl₃, then \(s=0.95+3(0.05)=1.10\). With no chlorine escape, the maximum becomes \(1-1.10/3=63.33\%\).

## 11. The real process

Gallium oxide is grown by halide vapour-phase epitaxy at temperatures around 1000 °C, so 1300 K is in the working regime, and film growth rates of roughly ten micrometres per hour and more can be reached. The 140 µm/h figure assumes that the wafer catches all the oxide, which real reactors do not achieve because walls and other surfaces also collect deposit; the assumed 10% capture lowers it tenfold. In the chemistry, complete chlorine capture is an assumption that the equilibrium estimate does not support. For the example's conditions, equilibrium would move the yield from 67% to about 76%, and the growth rate with all oxide on the wafer from about 140 to about 160 µm/h. A real gas stream need not reach equilibrium: slow oxidation of GaCl lowers the yield through \(u\), while slow oxidation of GaCl₃ keeps chlorine captured. The departure can also go the other way: if GaCl is oxidized directly to oxide and Cl₂, and the Cl₂ is only slowly recaptured as GaCl₃, then \(c\) exceeds its equilibrium value and the yield can exceed 76%. The equilibrium estimate also omits GaCl₂ and Ga₂Cl₆. The dimer is negligible at this temperature and dilution, but GaCl₂ would keep more gallium in the gas: if it held about 4% of the chlorine, the estimated yield would fall by about one percentage point. For a given reactor, the feed gives \(s\), and an exhaust analysis gives \(c\) and \(u\) once the measured flows are divided by the gallium supply. The balance of Section 7 then gives the yield, provided that GaCl and GaCl₃ are the gallium-bearing gases. The calculated values are collected in the numerical output below.

## Calculated quantities

```
Reaction coefficients GaCl, O2, Ga2O3, GaCl3: [-3, -3/2, 1, 1]
Reaction coefficients GaCl, Ga, GaCl3: [-3, 2, 1]
Maximum yield, chlorine captured: 66.67 %
Maximum with GaCl2 and Ga2Cl6 allowed: 66.67 %
Maximum with Cl2 release allowed: 100 %
Maximum with HCl-source hydrogen: 100 %
Temperature: 1300 K
Total pressure: 1 bar
Inlet GaCl pressure: 0.001 bar
Inlet O2/GaCl ratio: 10
GaCl flow: 10 sccm
O2 flow: 100 sccm
Total gas flow: 10000 sccm
Standard molar volume: 22414 cm3/mol
Gallium supplied: 26.77 mmol/h
Gallium deposited at limit: 17.85 mmol/h
Gallium leaving in GaCl3: 8.923 mmol/h
Ga2O3 molar mass: 187.443 g/mol
Oxide mass at limit: 1.673 g/h
Gallium mass lost: 0.6221 g/h
Rough oxide density: 5.9 g/cm3
Wafer diameter: 50 mm
Wafer area: 19.63 cm2
Growth rate, all oxide on wafer: 144.4 micrometre/h
Rough wafer capture: 10 %
Growth rate with that capture: 14.44 micrometre/h
Rough GaCl oxidation enthalpy: -1300 kJ/mol
Rough GaCl oxidation entropy: -0.62 kJ/(mol K)
GaCl oxidation free energy: -494 kJ/mol
Rough Cl2 release enthalpy: -210 kJ/mol
Rough Cl2 release entropy: -0.2 kJ/(mol K)
Cl2 release free energy: 50 kJ/mol
Rough Cl2 dissociation enthalpy: 250 kJ/mol
Rough Cl2 dissociation entropy: 0.12 kJ/(mol K)
Cl2 dissociation free energy: 94 kJ/mol
Equilibrium yield, central estimate: 75.9 %
Equilibrium yield, release energy -30 kJ/mol: 82.9 %
Equilibrium yield, release energy +30 kJ/mol: 71.6 %
Yield from free-energy minimization: 75.9 %
Equilibrium chlorine share in GaCl3: 72.3 %
Equilibrium chlorine share in Cl2: 16.1 %
Equilibrium chlorine share in Cl: 11.6 %
Equilibrium chlorine share in GaCl: 0.0155 %
Equilibrium yield at O2/GaCl = 0.5: 66.4 %
Equilibrium yield at O2/GaCl = 1: 70 %
Yield with Cl2 release suppressed: 66.66 %
Water in gas: 10 ppm
Maximum yield with this water: 67.33 %
Supplied gallium already in GaCl3: 5 %
Maximum yield with this mixed feed: 63.33 %
```
